# Unchanged Subthreshold Swing Does Not Exclude New Defect States: a program that tests the result

```python
"""
Result under test: new defect states at the insulator interface change the
subthreshold swing of a thin-film transistor only if their occupancy changes
within the measured current range. (States inside the film also alter the
band bending, which changes the swing slightly even at fixed occupancy.)
At equal current the gate-voltage shift is
    dV = (q/Ci) * [sum N_acceptor*f - sum N_donor*(1-f)],
so states far outside the swept Fermi window give a parallel shift or none.

Symbols: u = Fermi level minus conduction-band edge (eV, numerically V),
f = Fermi occupation, Ci = insulator capacitance per area (F/cm2),
N = sheet density of new states (cm^-2), n_s = electron sheet density.
Lengths are in cm. Level energies are measured from the band edge.
Material parameters are rough values typical of amorphous InGaZnO.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.interpolate import CubicSpline
from scipy.special import expit, erf

q = const.e
eps0 = const.epsilon_0 / 100.0           # F/cm
T = 300.0
kT = const.k * T / q                     # eV
LN10 = np.log(10.0)

film_t = 20e-7
ins_t = 100e-7
eps_film = 10.0 * eps0
eps_ins = 3.9 * eps0
Ci = eps_ins / ins_t
Nc = 5e18                                # cm^-3
g_old = 1e17                             # cm^-3 eV^-1, uniform in energy
u_neutral = -0.35                        # old states neutral here
mobility = 10.0                          # cm2/Vs
w_over_l = 10.0
V_drain = 0.01
log_lo, log_hi = -13.0, -10.0            # log10 of current in A
decades = log_hi - log_lo
N_new = 3e11
gap = 3.1                                # eV
dS_res = 0.005                           # V/decade, swing resolution
current_per_ns = w_over_l * mobility * q * V_drain


def negative_charge(u, states):
    """Trapped electrons minus ionized donors, in units of q."""
    total = 0.0 * u
    for density, level, kind in states:
        if kind == "acceptor":
            total = total + density * expit((u - level) / kT)
        else:
            total = total - density * expit((level - u) / kT)
    return total


def film_density(u, bulk):
    return (Nc * np.exp(u / kT) + g_old * (u - u_neutral)
            + negative_charge(u, bulk))


class Transfer:
    """Poisson solution from the field-free back surface to the insulator."""

    def __init__(self, interface=(), bulk=()):
        steps = 80
        h = film_t / steps
        u_back = np.linspace(-0.75, -0.16, 600)
        y = np.array([u_back, 0 * u_back, 0 * u_back])

        def rhs(y):
            return np.array([y[1], q / eps_film * film_density(y[0], bulk),
                             Nc * np.exp(y[0] / kT)])

        for _ in range(steps):
            k1 = rhs(y)
            k2 = rhs(y + h / 2 * k1)
            k3 = rhs(y + h / 2 * k2)
            k4 = rhs(y + h * k3)
            y = y + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
        self.u_surface, field, self.n_s = y
        self.V = (self.u_surface + eps_film * field / Ci
                  + q / Ci * negative_charge(self.u_surface, interface))
        self.logI = np.log10(current_per_ns * self.n_s)
        assert np.all(np.diff(self.logI) > 0) and np.all(np.diff(self.V) > 0)
        assert self.logI[0] < log_lo and self.logI[-1] > log_hi
        self.gate = CubicSpline(self.logI, self.V)
        self.surface = CubicSpline(self.logI, self.u_surface)

    def swing(self):
        return float(self.gate(log_hi) - self.gate(log_lo)) / decades

    def swing_at_drain(self, vd):
        """Swing with the sheet density integrated along the channel."""
        area = CubicSpline(self.V, self.n_s).antiderivative()
        v = self.V[self.V > self.V[0] + vd + 0.02]
        current = w_over_l * mobility * q * (area(v) - area(v - vd))
        inverse = CubicSpline(np.log10(current), v)
        return float(inverse(log_hi) - inverse(log_lo)) / decades


def flat_u(logI, temp=T):
    """Fermi position in a flat film carrying the given current."""
    ns = 10.0 ** logI / current_per_ns
    return -const.k * temp / q * np.log(Nc * film_t / ns)


def show(label, value, digits, unit):
    print(f"{label}: {round(float(value), digits) + 0.0:.{digits}f} {unit}")


before = Transfer()
S0 = before.swing()
V_full = q * N_new / Ci
u_lo = float(before.surface(log_lo))
u_hi = float(before.surface(log_hi))
n_lo = 10 ** log_lo / current_per_ns
n_hi = 10 ** log_hi / current_per_ns

# Swing before stress: Poisson curve against the capacitance formula.
C_old = q * g_old * film_t
C_n_mean = q * (n_hi - n_lo) / (kT * LN10 * decades)
S_formula = LN10 * kT * (1 + (C_old + C_n_mean) / Ci)
assert abs(S0 / S_formula - 1) < 0.03    # flat film neglects bending
assert abs((u_hi - u_lo) / (decades * LN10 * kT) - 1) < 0.05

print("INPUTS (rough InGaZnO-like values)")
print(f"T {T:.0f} K; kT {kT*1e3:.2f} meV; gap {gap:.1f} eV")
print(f"film {film_t*1e7:.0f} nm; insulator {ins_t*1e7:.0f} nm")
print(f"relative permittivity: film {eps_film/eps0:.1f}, "
      f"insulator {eps_ins/eps0:.1f}")
print(f"Nc {Nc:.1e} cm^-3; old states {g_old:.1e} cm^-3 eV^-1")
print(f"old states neutral at {u_neutral:.2f} eV")
print(f"mobility {mobility:.0f} cm2/Vs; W/L {w_over_l:.0f}; "
      f"drain {V_drain*1e3:.0f} mV")
print(f"current range {10**log_lo:.0e} to {10**log_hi:.0e} A")
print(f"new states {N_new:.1e} cm^-2")
print("BEFORE STRESS")
print(f"Ci {Ci*1e9:.2f} nF/cm2; C_old {C_old*1e9:.2f} nF/cm2")
print(f"mean electron capacitance {C_n_mean*1e9:.2f} nF/cm2")
print(f"n_s at range ends {n_lo:.2e}, {n_hi:.2e} cm^-2")
print(f"flat-film Fermi window {flat_u(log_lo):.3f} to "
      f"{flat_u(log_hi):.3f} eV")
print(f"Poisson Fermi window {u_lo:.3f} to {u_hi:.3f} eV")
show("window width", u_hi - u_lo, 3, "eV")
show("window share of gap", 100 * (u_hi - u_lo) / gap, 1, "%")
show("swing, Poisson", S0 * 1e3, 1, "mV/decade")
show("swing, formula", S_formula * 1e3, 1, "mV/decade")
show("full shift qN/Ci", V_full, 3, "V")

# Same number of new states, different type and energy.
cases = {
    "deep acceptors": (-1.50, "acceptor"),
    "band-edge donors": (0.00, "donor"),
    "deep donors": (-1.50, "donor"),
    "band-edge acceptors": (0.00, "acceptor"),
    "in-window acceptors": (-0.34, "acceptor"),
}
print("AFTER STRESS: level eV | shift low, high V | dS mV/decade")
after, change = {}, {}
for name, (level, kind) in cases.items():
    states = [(N_new, level, kind)]
    curve = Transfer(interface=states)
    after[name] = curve
    shifts = []
    for logI in (log_lo, 0.5 * (log_lo + log_hi), log_hi):
        shift = float(curve.gate(logI) - before.gate(logI))
        flat = q / Ci * float(negative_charge(np.array(flat_u(logI)), states))
        assert abs(shift - flat) < 0.02 * V_full    # bending in the film
        shifts.append(shift)
    change[name] = curve.swing() - S0
    a, b = round(shifts[0], 3) + 0.0, round(shifts[-1], 3) + 0.0
    d = round(change[name] * 1e3, 2) + 0.0
    print(f"{name}: {level:.2f} | {a:.3f}, {b:.3f} | {d:.2f}")
for name in list(cases)[:4]:
    assert abs(change[name]) < 0.2 * dS_res
assert change["in-window acceptors"] > 2 * S0

# Independent boundary-value solution at a fixed gate voltage.
mid = 0.5 * (log_lo + log_hi)
for name in ("deep acceptors", "band-edge donors", "in-window acceptors"):
    states = [(N_new, *cases[name])]
    V_target = float(after[name].gate(mid))
    s = np.linspace(0, 1, 41)

    def equation(s, y):
        return np.vstack([y[1], film_t**2 * q / eps_film
                          * film_density(y[0], ())])

    def boundary(ya, yb):
        trapped = negative_charge(yb[0], states)
        return np.array([ya[1], yb[0] + eps_film * yb[1] / (film_t * Ci)
                         + q / Ci * trapped - V_target])

    guess = np.vstack([np.full(s.size, flat_u(mid)), np.zeros(s.size)])
    sol = solve_bvp(equation, boundary, s, guess, tol=1e-7)
    assert sol.success
    fine = np.linspace(0, 1, 2001)
    ns = film_t * np.trapezoid(Nc * np.exp(sol.sol(fine)[0] / kT), fine) \
        if hasattr(np, "trapezoid") else \
        film_t * np.trapz(Nc * np.exp(sol.sol(fine)[0] / kT), fine)
    assert abs(np.log10(current_per_ns * ns) - mid) < 1e-3

# Distance from the window at which a level escapes the swing resolution.
margin = kT * np.log(LN10 * V_full / dS_res)
edge_curve = Transfer(interface=[(N_new, u_lo - margin, "acceptor")])
edge_dS = float(edge_curve.gate(log_lo, 1) - before.gate(log_lo, 1))
assert abs(edge_dS / dS_res - 1) < 0.05  # surface bends more than film mean
N_limit = Ci * dS_res * decades / q
print("WHAT THE SWING CAN TELL")
show("swing resolution", dS_res * 1e3, 1, "mV/decade")
show("hiding distance", margin, 3, "eV")
show("local dS at that distance", edge_dS * 1e3, 2, "mV/decade")
show("its window-average dS", (edge_curve.swing() - S0) * 1e3, 2, "mV/decade")
print(f"limit on states filled in window: {N_limit:.2e} cm^-2")
show("hidden states / this limit", N_new / N_limit, 0, "")

# Broad distribution: stretch of the curve counts states inside the window.
center, sigma = -0.60, 0.30
levels = np.linspace(center - 6 * sigma, center + 6 * sigma, 401)
weights = np.exp(-0.5 * ((levels - center) / sigma) ** 2)
weights *= N_new / weights.sum()
broad = Transfer(interface=[(w, e, "acceptor")
                            for w, e in zip(weights, levels)])
stretch_count = (broad.swing() - S0) * decades * Ci / q
root = sigma * np.sqrt(2)
window_count = N_new / 2 * (erf((u_hi - center) / root)
                            - erf((u_lo - center) / root))
assert abs(stretch_count / window_count - 1) < 0.02   # thermal smearing
print(f"broad acceptors: center {center:.2f} eV, sigma {sigma:.2f} eV")
print(f"count from curve {stretch_count:.3e}, "
      f"in window {window_count:.3e} cm^-2")

print("NEGLECTED EFFECTS")
for name in ("deep acceptors", "band-edge donors"):
    spread = Transfer(bulk=[(N_new / film_t, *cases[name])])
    dS = spread.swing() - S0
    assert abs(dS) < 0.05 * S0
    shift = float(spread.gate(mid) - before.gate(mid))
    print(f"{name} in film: shift {shift:.3f} V, dS {dS*1e3:.2f} mV/decade")
vd_test = 0.1
S_vd = before.swing_at_drain(vd_test)
dS_vd = after["deep acceptors"].swing_at_drain(vd_test) - S_vd
assert abs(dS_vd) < 0.2 * dS_res
print(f"drain {vd_test:.1f} V: swing {S_vd*1e3:.1f}, deep-acceptor dS "
      f"{round(dS_vd*1e3, 2)+0.0:.2f} mV/decade")

# Random point charges, crude Gaussian estimate: cutoffs are channel distance
# and gate screening. Close charges can widen the margin further, so the
# band-edge donors are only marginally hidden, even though they pass below.
near_cut = 3e-7
coulomb = q / (4 * np.pi * 0.5 * (eps_film + eps_ins))
rms = coulomb * np.sqrt(2 * np.pi * N_new * np.log(ins_t / near_cut))
extra_margin = rms**2 / (2 * kT)
show("random-charge potential, rms estimate", rms * 1e3, 0, "mV")
show("added hiding distance, crude Gaussian estimate", extra_margin, 3, "eV")
assert 0.0 - u_hi > margin + extra_margin
assert u_lo + 1.50 > margin + extra_margin

attempt = 1e12                           # s^-1, rough
tau = np.exp(-u_lo / kT) / attempt
slow_depth = kT * np.log(attempt * 1.0)
print(f"emission time at lower edge: {tau:.1e} s (rate {attempt:.0e} /s)")
show("depth with 1 s emission time", slow_depth, 2, "eV")
degeneracy = np.exp(u_hi / kT) / 2**1.5
print(f"degeneracy error at upper edge: {degeneracy:.1e}")
mass = 0.3 * const.m_e
confinement = (const.hbar * np.pi / (film_t / 100))**2 / (2 * mass) / q
show("confinement energy (mass 0.3)", confinement * 1e3, 1, "meV")
show("shift if mobility falls 10 %", -S0 * np.log10(0.9) * 1e3, 1, "mV")
show("insulator field from new charge", V_full / ins_t / 1e6, 3, "MV/cm")
T_use = 350.0
print(f"at {T_use:.0f} K: window {flat_u(log_lo, T_use):.3f} to "
      f"{flat_u(log_hi, T_use):.3f} eV")
show("hiding distance there", margin * T_use / T, 3, "eV")
print("checks complete")
```

Running it gives:

```
INPUTS (rough InGaZnO-like values)
T 300 K; kT 25.85 meV; gap 3.1 eV
film 20 nm; insulator 100 nm
relative permittivity: film 10.0, insulator 3.9
Nc 5.0e+18 cm^-3; old states 1.0e+17 cm^-3 eV^-1
old states neutral at -0.35 eV
mobility 10 cm2/Vs; W/L 10; drain 10 mV
current range 1e-13 to 1e-10 A
new states 3.0e+11 cm^-2
BEFORE STRESS
Ci 34.53 nF/cm2; C_old 32.04 nF/cm2
mean electron capacitance 0.56 nF/cm2
n_s at range ends 6.24e+05, 6.24e+08 cm^-2
flat-film Fermi window -0.429 to -0.250 eV
Poisson Fermi window -0.431 to -0.248 eV
window width: 0.183 eV
window share of gap: 5.9 %
swing, Poisson: 117.2 mV/decade
swing, formula: 115.7 mV/decade
full shift qN/Ci: 1.392 V
AFTER STRESS: level eV | shift low, high V | dS mV/decade
deep acceptors: -1.50 | 1.392, 1.392 | 0.00
band-edge donors: 0.00 | -1.392, -1.392 | 0.03
deep donors: -1.50 | 0.000, 0.000 | 0.00
band-edge acceptors: 0.00 | 0.000, 0.000 | 0.03
in-window acceptors: -0.34 | 0.040, 1.354 | 437.76
WHAT THE SWING CAN TELL
swing resolution: 5.0 mV/decade
hiding distance: 0.167 eV
local dS at that distance: 5.11 mV/decade
its window-average dS: 0.72 mV/decade
limit on states filled in window: 3.23e+09 cm^-2
hidden states / this limit: 93 
broad acceptors: center -0.60 eV, sigma 0.30 eV
count from curve 4.967e+10, in window 4.984e+10 cm^-2
NEGLECTED EFFECTS
deep acceptors in film: shift 1.417 V, dS -0.87 mV/decade
band-edge donors in film: shift -1.436 V, dS 0.66 mV/decade
drain 0.1 V: swing 116.3, deep-acceptor dS 0.00 mV/decade
random-charge potential, rms estimate: 53 mV
added hiding distance, crude Gaussian estimate: 0.055 eV
emission time at lower edge: 1.7e-05 s (rate 1e+12 /s)
depth with 1 s emission time: 0.71 eV
degeneracy error at upper edge: 2.4e-05
confinement energy (mass 0.3): 3.1 meV
shift if mobility falls 10 %: 5.4 mV
insulator field from new charge: 0.139 MV/cm
at 350 K: window -0.500 to -0.292 eV
hiding distance there: 0.195 eV
checks complete
```
